# Translation and internal modes of a quartic ferroelectric domain wall: a program that tests the result

```python
# RESULT UNDER TEST
# Free-energy density  f = -(a/2) P^2 + (b/4) P^4 + (g/2) (dP/dx)^2,
# kinetic density (m/2) (dP/dt)^2.  The wall P = P0 tanh(x/w), P0^2 = a/b,
# w^2 = 2g/a, has exactly two bound vibrations: squared frequency 0
# (translation) and 3a/(2m), three quarters of the bulk threshold 2a/m.
# Scaled form: z = x/w, u = P/P0, m omega^2 = (a/2) lam, so that
# lam = 0 and 3 are bound and the continuum starts at lam = 4.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq


# ---------- symbolic checks ----------
x, q = sp.symbols('x q', real=True)
a_s, b_s, g_s = sp.symbols('a b g', positive=True)
wall = sp.sqrt(a_s / b_s) * sp.tanh(x / sp.sqrt(2 * g_s / a_s))
static_residual = -g_s * sp.diff(wall, x, 2) - a_s * wall + b_s * wall**3
assert sp.simplify(sp.expand(static_residual)) == 0

t = sp.tanh(x)
trial = sp.Function('f')(x)


def lower(f, n):
    return sp.diff(f, x) + n * t * f


def raise_(f, n):
    return -sp.diff(f, x) + n * t * f


def wall_operator(f):
    # second variation of the scaled energy, V'' = 6 u^2 - 2 at u = tanh
    return -sp.diff(f, x, 2) + (6 * t**2 - 2) * f


assert sp.expand(raise_(lower(trial, 2), 2) - wall_operator(trial)) == 0
assert sp.expand(lower(raise_(trial, 2), 2)
                 - raise_(lower(trial, 1), 1) - 3 * trial) == 0
assert sp.expand(lower(raise_(trial, 1), 1)
                 + sp.diff(trial, x, 2) - trial) == 0
wave = sp.exp(sp.I * q * x)
scattering = (3 * t**2 - 3 * sp.I * q * t - 1 - q**2) * wave
assert sp.expand(raise_(raise_(wave, 1), 2) - scattering) == 0
assert sp.expand(wall_operator(scattering) - (4 + q**2) * scattering) == 0


# ---------- relaxed kink on a lattice ----------
# Scaled potential V = (1-u^2)^2 (1+s u^2) / (2(1+s)); s = 0 is quartic.
# V''(1) = 4 for every s, so the bulk threshold stays fixed.
def slope(u, s=0.0):
    return ((s - 2) * u + 2 * (1 - 2 * s) * u**3 + 3 * s * u**5) / (1 + s)


def curvature(u, s=0.0):
    return ((s - 2) + 6 * (1 - 2 * s) * u**2 + 15 * s * u**4) / (1 + s)


def lattice_kink(h, half_length=20.0, s=0.0):
    """Relax an odd, bond-centred kink by Newton steps; return its modes."""
    n = int(round(half_length / h))
    z_half = (np.arange(n) + 0.5) * h
    u = np.tanh(1.3 * z_half)              # deliberately wrong width

    def force(v):
        left = np.concatenate(([-v[0]], v[:-1]))
        right = np.concatenate((v[1:], [1.0]))
        return (2 * v - left - right) / h**2 + slope(v, s)

    for _ in range(60):
        residual = force(u)
        if np.max(np.abs(residual)) < 1e-11:
            break
        band = np.zeros((3, n))
        band[0, 1:] = -1 / h**2
        band[2, :-1] = -1 / h**2
        band[1] = 2 / h**2 + curvature(u, s)
        band[1, 0] += 1 / h**2
        u = u - solve_banded((1, 1), band, residual)
    assert np.max(np.abs(force(u))) < 1e-9
    assert np.all(u > 0)
    full = np.concatenate((-u[::-1], u))
    z = np.concatenate((-z_half[::-1], z_half))
    lam, vec = eigh_tridiagonal(2 / h**2 + curvature(full, s),
                                -np.ones(2 * n - 1) / h**2,
                                select='i', select_range=(0, 7))
    return z, full, lam, vec


z_c, u_c, lam_c, vec_c = lattice_kink(0.1)
z_f, u_f, lam_f, vec_f = lattice_kink(0.05)
assert np.max(np.abs(u_f - np.tanh(z_f))) < 1e-3
lam_internal = (4 * lam_f[1] - lam_c[1]) / 3     # removes the h^2 error
assert abs(lam_f[0]) < 1e-7
assert abs(lam_internal - 3) < 1e-4
assert np.sum(lam_f < 4) == 2                    # two levels below threshold in this box

shape0 = 1 / np.cosh(z_f)**2
shape1 = np.tanh(z_f) / np.cosh(z_f)
for k, shape in enumerate((shape0, shape1)):
    overlap = abs(vec_f[:, k] @ shape) / np.linalg.norm(shape)
    assert overlap > 0.9999
# a uniform field drives the translation mode, not the internal mode
field_ratio = abs(vec_f[:, 1].sum() / vec_f[:, 0].sum())
assert field_ratio < 1e-6

# box levels of the continuum test the transmitted phase
box = z_f[-1] + 0.05
q_lattice = np.sqrt(lam_f[2:7] - 4)
q_phase = np.array([
    brentq(lambda k: 2 * k * box - 2 * (np.arctan(k) + np.arctan(k / 2))
           - n * np.pi, 1e-6, 3.0) for n in range(1, 6)])
assert np.max(np.abs(q_lattice - q_phase)) < 1e-3

# ---------- nonlinear motion after a small change of wall width ----------
h, dt, steps = 0.1, 0.05, 4000
probe = np.tanh(z_c) / np.cosh(z_c)


def acceleration(u):
    padded = np.concatenate(([-1.0], u, [1.0]))
    return (padded[2:] - 2 * u + padded[:-2]) / h**2 - slope(u)


u_now = np.tanh(z_c / 1.02)
speed = 0.5 * dt * acceleration(u_now)
signal = np.empty(steps)
for i in range(steps):
    signal[i] = (u_now - u_c) @ probe * h
    u_now = u_now + dt * speed
    speed = speed + dt * acceleration(u_now)
up = np.where((signal[:-1] < 0) & (signal[1:] >= 0))[0]
crossing = dt * (up - signal[up] / (signal[up + 1] - signal[up]))
omega_motion = 2 * np.pi * (len(up) - 1) / (crossing[-1] - crossing[0])
assert len(up) > 20
assert abs(omega_motion / np.sqrt(3) - 1) < 3e-3   # lattice and time step


# ---------- pure width change compared with the internal mode ----------
def integral(f):
    return 2 * quad(f, 0, 20, epsabs=1e-12)[0]     # even integrands


def sech(z):
    return 1 / np.cosh(z)


def breath(z):
    return z * sech(z)**2


def breath_slope(z):
    return sech(z)**2 * (1 - 2 * z * np.tanh(z))


norm_breath = integral(lambda z: breath(z)**2)
norm_internal = integral(lambda z: (sech(z) * np.tanh(z))**2)
assert abs(norm_internal - 2 / 3) < 1e-9
width_overlap = integral(lambda z: breath(z) * sech(z) * np.tanh(z)) \
    / np.sqrt(norm_breath * norm_internal)
lam_width = integral(lambda z: breath_slope(z)**2
                     + (4 - 6 * sech(z)**2) * breath(z)**2) / norm_breath
assert lam_width > 3 and width_overlap < 1

# ---------- worked example: rough hafnium-zirconium oxide regime ----------
P0 = 0.25              # C/m^2
chi_soft = 25.0        # susceptibility of the soft mode
eps_back = 5.0         # background relative permittivity
w = 0.5e-9             # m
f_bulk = 6.0e12        # Hz
cell = 0.5e-9          # m
temperature = 300.0    # K
bias = 1.0e8           # V/m
side = 10e-9           # m, side of a square wall in one grain

a = 1 / (2 * const.epsilon_0 * chi_soft)
b = a / P0**2
g = a * w**2 / 2
m = 2 * a / (2 * np.pi * f_bulk)**2
f_int = np.sqrt(3 * a / (2 * m)) / (2 * np.pi)

# diagonalize the dimensional equation, with x in metres
dx = w / 20
xs = (np.arange(800) - 399.5) * dx
stiff = -a + 3 * b * (P0 * np.tanh(xs / w))**2
mw2 = eigh_tridiagonal(2 * g / dx**2 + stiff, -g / dx**2 * np.ones(799),
                       select='i', select_range=(0, 2))[0]
f_numeric = np.sqrt(mw2[1] / m) / (2 * np.pi)
assert abs(f_numeric / f_int - 1) < 1e-3
assert abs(mw2[0]) < 2e-3 * mw2[1]

sigma = 4 * g * P0**2 / (3 * w)


def excess_energy(z):
    P = P0 * np.tanh(z)
    grad = P0 / w * sech(z)**2
    bulk = -a * P0**2 / 2 + b * P0**4 / 4
    return (-a * P**2 / 2 + b * P**4 / 4 - bulk + g * grad**2 / 2) * w


assert abs(integral(excess_energy) / sigma - 1) < 1e-7
E_c = 2 * a * P0 / (3 * np.sqrt(3))
P_scan = np.linspace(0, P0, 20001)
assert abs(np.max(a * P_scan - b * P_scan**3) / E_c - 1) < 1e-6

# ---------- sizes of neglected effects ----------
lam_one = lattice_kink(cell / w)[2]
lam_half = lattice_kink(2 * cell / w)[2]
for lam in (lam_one, lam_half):
    assert lam[0] > 0                       # the lattice pins the wall
assert lam_half[0] > lam_one[0]             # narrower wall, stronger pinning
sextic = 0.5
lam_six = lattice_kink(0.05, s=sextic)[2]
assert abs(lam_six[0]) < 1e-7               # translation mode survives

roots = np.sort(np.roots([b, 0, -a, -bias]).real)
threshold_against = (-a + 3 * b * roots[0]**2) / (2 * a)
threshold_along = (-a + 3 * b * roots[2]**2) / (2 * a)

omega_int = 2 * np.pi * f_int
quantum = const.hbar * omega_int
thermal = const.k * temperature


def rms_peak(area):
    # quantum harmonic oscillator; the mode shape peaks at one half
    mode_mass = m * area * w * norm_internal
    variance = const.hbar / (2 * mode_mass * omega_int) \
        / np.tanh(quantum / (2 * thermal))
    return 0.5 * np.sqrt(variance) / P0


eps_int = eps_back + chi_soft / (1 - (f_int / f_bulk)**2)
retardation = omega_int * np.sqrt(eps_int) * w / const.c
longitudinal = np.sqrt(1 + chi_soft / eps_back)

# ---------- output ----------
to_eng = 1e-2 / 1e8    # V m/C  ->  (MV/cm)/(uC/cm^2)
meV = 1e-3 * const.e
print("SCALED MODEL (threshold lam = 4)")
print(f"translation level, lattice: {abs(lam_f[0]):.1e} (magnitude)")
print(f"internal level, extrapolated: {lam_internal:.6f}")
print(f"internal/threshold, squared: {lam_internal / 4:.6f}")
print(f"levels below threshold in this box: {np.sum(lam_f < 4)}")
print(f"first box wavenumber, lattice: {q_lattice[0]:.5f}")
print(f"first box wavenumber, phase formula: {q_phase[0]:.5f}")
print(f"frequency in nonlinear motion: {omega_motion:.4f}")
print(f"square root of 3: {np.sqrt(3):.4f}")
print(f"overlap, width change with internal mode: {width_overlap:.4f}")
print(f"level of pure width change: {lam_width:.4f}")
print(f"uniform-field coupling, internal/translation: {field_ratio:.1e}")
print("EXAMPLE INPUTS (rough)")
print(f"P0 = {P0 * 100:.1f} uC/cm2")
print(f"soft-mode susceptibility = {chi_soft:.0f}")
print(f"background permittivity = {eps_back:.0f}")
print(f"w = {w * 1e9:.2f} nm, cell spacing = {cell * 1e9:.2f} nm")
print(f"bulk mode = {f_bulk / 1e12:.3f} THz")
print(f"temperature = {temperature:.0f} K")
print("EXAMPLE RESULTS")
print(f"a = {a * to_eng:.4f} (MV/cm)/(uC/cm2)")
print(f"b = {b * to_eng * 1e-4:.3e} (MV/cm)/(uC/cm2)^3")
print(f"g = {g * to_eng * 1e18:.5f} (MV/cm) nm2/(uC/cm2)")
print(f"m = {m * to_eng * 1e24:.3e} (MV/cm) ps2/(uC/cm2)")
print(f"wall energy = {sigma * 1e3:.2f} mJ/m2")
print(f"intrinsic coercive field = {E_c / 1e8:.3f} MV/cm")
print(f"internal mode, formula = {f_int / 1e12:.3f} THz")
print(f"internal mode, diagonalized = {f_numeric / 1e12:.3f} THz")
print(f"internal quantum = {quantum / meV:.2f} meV")
print(f"bulk quantum = {const.h * f_bulk / meV:.2f} meV")
print(f"gap to threshold = {(f_bulk - f_int) / 1e12:.3f} THz")
print("NEGLECTED EFFECTS")
for name, lam in (("w = 1 cell", lam_one), ("w = 1/2 cell", lam_half)):
    print(f"{name}: squared ratios {lam[0] / 4:.5f}, {lam[1] / 4:.5f}")
    print(f"{name}: modes {f_bulk * np.sqrt(lam[0]) / 2e12:.3f}, "
          f"{f_bulk * np.sqrt(lam[1]) / 2e12:.3f} THz")
print(f"sextic parameter s = {sextic:.1f}: "
      f"internal squared ratio {lam_six[1] / 4:.4f}")
print(f"bias field = {bias / 1e8:.1f} MV/cm")
print(f"squared threshold, P against field: {threshold_against:.3f}")
print(f"squared threshold, P along field: {threshold_along:.3f}")
print("  (both relative to the zero-field threshold)")
print(f"thermal energy = {thermal / meV:.2f} meV")
print(f"internal-mode rms peak dP/P0, one free cell: {rms_peak(cell**2):.3f}")
print(f"internal-mode rms peak dP/P0, {side * 1e9:.0f} nm square wall: "
      f"{rms_peak(side**2):.4f}")
print(f"internal frequency/gap: {f_int / (f_bulk - f_int):.2f}")
print(f"retardation, wavenumber times w: {retardation:.1e}")
print(f"longitudinal/transverse bulk frequency: {longitudinal:.3f}")
print("finished without a failed check")
```

Printed output:

```
SCALED MODEL (threshold lam = 4)
translation level, lattice: 6.4e-15 (magnitude)
internal level, extrapolated: 3.000002
internal/threshold, squared: 0.750001
levels below threshold in this box: 2
first box wavenumber, lattice: 0.08435
first box wavenumber, phase formula: 0.08478
frequency in nonlinear motion: 1.7321
square root of 3: 1.7321
overlap, width change with internal mode: 0.9780
level of pure width change: 3.1011
uniform-field coupling, internal/translation: 1.1e-14
EXAMPLE INPUTS (rough)
P0 = 25.0 uC/cm2
soft-mode susceptibility = 25
background permittivity = 5
w = 0.50 nm, cell spacing = 0.50 nm
bulk mode = 6.000 THz
temperature = 300 K
EXAMPLE RESULTS
a = 0.2259 (MV/cm)/(uC/cm2)
b = 3.614e-04 (MV/cm)/(uC/cm2)^3
g = 0.02824 (MV/cm) nm2/(uC/cm2)
m = 3.179e-04 (MV/cm) ps2/(uC/cm2)
wall energy = 47.06 mJ/m2
intrinsic coercive field = 2.174 MV/cm
internal mode, formula = 5.196 THz
internal mode, diagonalized = 5.195 THz
internal quantum = 21.49 meV
bulk quantum = 24.81 meV
gap to threshold = 0.804 THz
NEGLECTED EFFECTS
w = 1 cell: squared ratios 0.16489, 0.61449
w = 1 cell: modes 2.436, 4.703 THz
w = 1/2 cell: squared ratios 0.70266, 0.82303
w = 1/2 cell: modes 5.030, 5.443 THz
sextic parameter s = 0.5: internal squared ratio 0.5334
bias field = 1.0 MV/cm
squared threshold, P against field: 0.703
squared threshold, P along field: 1.246
  (both relative to the zero-field threshold)
thermal energy = 25.85 meV
internal-mode rms peak dP/P0, one free cell: 0.249
internal-mode rms peak dP/P0, 10 nm square wall: 0.0125
internal frequency/gap: 6.46
retardation, wavenumber times w: 5.6e-04
longitudinal/transverse bulk frequency: 2.449
finished without a failed check
```
